# Dirac-Coulomb Continuum Waves and the McKinley-Feshbach Correction to Mott Scattering: a numerical check

```python
"""
Dirac-Coulomb continuum functions, phase shifts and the McKinley-Feshbach ratio.

Result under test: for an electron scattered by a fixed point charge Z,
    R = 1 - beta^2 s^2 + pi zeta beta s (1 - s) + O(zeta^2),
where R is the unpolarized cross section divided by (eta / (2 p s^2))^2.
Units: hbar = c = electron mass = 1.
Symbols: zeta = Z alpha (negative for positrons), E = total energy,
p = momentum, beta = p/E, eta = zeta E/p, eta' = zeta/p, s = sin(theta/2),
kappa = Dirac angular quantum number, gamma = sqrt(kappa^2 - zeta^2).
Radial functions g, f obey
    g' + kappa g/r = (E + 1 + zeta/r) f,  f' - kappa f/r = -(E - 1 + zeta/r) g.
"""
import numpy as np
import mpmath as mp
from scipy import constants, special
from scipy.integrate import solve_ivp, trapezoid

R_START = 1e-5


def kinematics(energy, zeta):
    p = np.sqrt(energy**2 - 1)
    return p, zeta * energy / p, zeta / p


def norm_constant(kappa, energy, zeta):
    """Small-r modulus A of the energy-normalized function Phi."""
    p, eta, _ = kinematics(energy, zeta)
    gam = np.sqrt(kappa**2 - zeta**2)
    return ((2 * p)**gam * np.exp(np.pi * eta / 2)
            * np.abs(special.gamma(gam + 1 + 1j * eta))
            / (2 * np.sqrt(np.pi * p) * special.gamma(2 * gam + 1)))


def radial_formula(kappa, energy, zeta, r):
    """Closed-form g(r), f(r) from the confluent hypergeometric function."""
    p, eta, eta_m = kinematics(energy, zeta)
    gam = np.sqrt(kappa**2 - zeta**2)
    chi = 0.5 * np.angle((-kappa + 1j * eta_m) / (gam - 1j * eta))
    kummer = complex(mp.hyp1f1(mp.mpc(gam + 1, eta), 2 * gam + 1,
                               mp.mpc(0, 2 * p * r)))
    phi = (norm_constant(kappa, energy, zeta) * r**gam
           * np.exp(1j * (chi - p * r)) * kummer)
    return np.array([2 * np.sqrt(energy + 1) * phi.real,
                     -2 * np.sqrt(energy - 1) * phi.imag])


def s_matrix(kappa, energy, zeta, integer_gamma=False):
    """exp(2 i delta_kappa); integer_gamma replaces gamma by |kappa|."""
    _, eta, eta_m = kinematics(energy, zeta)
    k = abs(kappa)
    l = kappa if kappa > 0 else -kappa - 1
    gam = float(k) if integer_gamma else np.sqrt(k**2 - zeta**2)
    defect = 0.0 if integer_gamma else zeta**2 / (k + gam)
    ratio = complex(mp.gamma(mp.mpc(gam, -eta)) / mp.gamma(mp.mpc(gam + 1, eta)))
    return ((-kappa + 1j * eta_m) * ratio
            * np.exp(1j * np.pi * (l + 1 - k + defect)))


def integrate_radial(kappa, energy, zeta, radii):
    """Numerical g, f; only the small-r scale uses the norm constant."""
    kappa, energy = np.broadcast_arrays(np.asarray(kappa, float),
                                        np.asarray(energy, float))
    n = kappa.size
    gam = np.sqrt(kappa**2 - zeta**2)
    g0 = np.where(kappa < 0, gam - kappa, zeta)
    f0 = np.where(kappa < 0, -zeta, gam + kappa)
    size = np.sqrt(g0**2 / (energy + 1) + f0**2 / (energy - 1))

    def rhs(r, y):
        g, f = y[:n], y[n:]
        return np.concatenate([-kappa * g / r + (energy + 1 + zeta / r) * f,
                               kappa * f / r - (energy - 1 + zeta / r) * g])

    sol = solve_ivp(rhs, (R_START, radii[-1]),
                    np.concatenate([g0 / size, f0 / size]), method="DOP853",
                    t_eval=radii, rtol=1e-10, atol=1e-12)
    assert sol.success
    scale = 2 * norm_constant(kappa, energy, zeta) * R_START**gam
    return sol.y[:n] * scale[:, None], sol.y[n:] * scale[:, None]


def legendre_sum(coeff, theta, m=0):
    """Abel sum of coeff_l P_l (m=0) or coeff_l sin(theta) P_l' (m=1).

    The series is multiplied three times by (1 - cos theta) to converge fast.
    """
    a = np.asarray(coeff, complex)
    for _ in range(3):
        l = np.arange(len(a) - 1)
        before = np.concatenate([[0], a[:-2]])
        a = (a[:-1] - before * (l - m) / (2 * l - 1)
             - a[1:] * (l + m + 1) / (2 * l + 3))
    l = np.arange(len(a))
    result = []
    for angle in np.atleast_1d(theta):
        x = np.cos(angle)
        poly = special.eval_legendre(l, x)
        if m == 1:
            lower = special.eval_legendre(np.maximum(l - 1, 0), x)
            poly = l * (lower - x * poly) / np.sin(angle)
        result.append(np.sum(a * poly) / (1 - x)**3)
    return np.array(result)


L_MAX = 150


def partial_wave_ratio(energy, zeta, theta, integer_gamma=False):
    """R from the direct and spin-flip partial-wave amplitudes."""
    _, eta, _ = kinematics(energy, zeta)
    l = np.arange(L_MAX)
    s_up = np.array([s_matrix(-int(j) - 1, energy, zeta, integer_gamma) for j in l])
    s_down = np.array([0] + [s_matrix(int(j), energy, zeta, integer_gamma)
                             for j in l[1:]])
    direct = legendre_sum((l + 1) * s_up + l * s_down, theta)
    flip_coeff = s_up - s_down
    flip_coeff[0] = 0
    flip = legendre_sum(flip_coeff, theta, m=1)
    return (abs(direct)**2 + abs(flip)**2) * np.sin(theta / 2)**4 / eta**2


def mott_sums(energy, zeta, theta, integer_gamma=False):
    """The two Mott sums F and G."""
    _, _, eta_m = kinematics(energy, zeta)
    k = np.arange(L_MAX + 1)
    c = np.array([0] + [s_matrix(-int(j), energy, zeta, integer_gamma)
                        / (j + 1j * eta_m) for j in k[1:]])
    big_f = legendre_sum(k[1:] * c[1:] - k[:-1] * c[:-1], theta)
    big_g = legendre_sum(k[1:]**2 * c[1:] + k[:-1]**2 * c[:-1], theta)
    return big_f, big_g


def born_ratio(energy, theta):
    return 1 - (1 - 1 / energy**2) * np.sin(theta / 2)**2


def linear_coefficient(energy, theta):
    s = np.sin(theta / 2)
    return np.pi * np.sqrt(1 - 1 / energy**2) * s * (1 - s)


def mf_ratio(energy, zeta, theta):
    return born_ratio(energy, theta) + zeta * linear_coefficient(energy, theta)


degrees = np.array([30, 60, 90, 120, 150])
angles = np.radians(degrees)
sin_half, cos_half = np.sin(angles / 2), np.cos(angles / 2)
E_TEST, ZETA_TEST = 3.0, 0.5
p_t, eta_t, eta_m_t = kinematics(E_TEST, ZETA_TEST)

# Radial functions, phase shifts and asymptotic amplitude by integration.
kappas = np.array([-1, 1, -2, 2])
radii = np.array([2.0, 200.0, 400.0])
g_num, f_num = integrate_radial(kappas, E_TEST, ZETA_TEST, radii)
err_function = err_phase = err_amplitude = 0.0
for i, kap in enumerate(kappas):
    numeric = np.array([g_num[i, 0], f_num[i, 0]])
    closed = radial_formula(int(kap), E_TEST, ZETA_TEST, radii[0])
    closed = closed * np.sign(numeric @ closed)
    err_function = max(err_function, np.max(abs(numeric - closed)))
    phi = 0.5 * (g_num[i, 1:] / np.sqrt(E_TEST + 1)
                 - 1j * f_num[i, 1:] / np.sqrt(E_TEST - 1))
    b = -kap + 1j * eta_m_t
    far = radii[1:]
    outgoing = phi - 1j * b * np.conj(phi) / (2 * p_t * far)
    l_orb = kap if kap > 0 else -kap - 1
    reference = p_t * far + eta_t * np.log(2 * p_t * far) - (l_orb + 1) * np.pi / 2
    phase_factor = (outgoing / abs(outgoing) * np.exp(-1j * reference))**2
    extrapolated = 2 * phase_factor[1] - phase_factor[0]
    err_phase = max(err_phase, abs(extrapolated
                                   - s_matrix(int(kap), E_TEST, ZETA_TEST)))
    amplitude = 2 * abs(outgoing[1]) - abs(outgoing[0])
    err_amplitude = max(err_amplitude,
                        abs(amplitude * 2 * np.sqrt(np.pi * p_t) - 1))
assert err_function < 2e-4
assert err_phase < 3e-4
assert err_amplitude < 3e-4

# Energy normalization from its definition: norm of a Gaussian wave packet.
energies = np.linspace(2.5, 3.5, 61)
weight = np.exp(-(energies - 3.0)**2 / (2 * 0.1**2))
grid = np.linspace(R_START, 70, 2801)
g_packet, f_packet = integrate_radial(-1, energies, ZETA_TEST, grid)
packet_g = trapezoid(weight[:, None] * g_packet, energies, axis=0)
packet_f = trapezoid(weight[:, None] * f_packet, energies, axis=0)
packet_norm = trapezoid(packet_g**2 + packet_f**2, grid)
weight_norm = trapezoid(weight**2, energies)
norm_quotient = packet_norm / weight_norm
assert abs(norm_quotient - 1) < 1e-3

# First Born ratio from explicit free Dirac spinors.
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_z = np.diag([1, -1]).astype(complex)


def spinors(angle):
    sigma_p = p_t * (np.sin(angle) * sigma_x + np.cos(angle) * sigma_z)
    return np.vstack([np.sqrt(E_TEST + 1) * np.eye(2),
                      sigma_p / np.sqrt(E_TEST + 1)])


for angle in angles:
    overlap = spinors(angle).conj().T @ spinors(0.0)
    explicit = 0.5 * np.sum(abs(overlap)**2) / (2 * E_TEST)**2
    assert abs(explicit - born_ratio(E_TEST, angle)) < 1e-12

# Mott's two-sum form against the partial-wave amplitudes.
ratio_direct = partial_wave_ratio(E_TEST, ZETA_TEST, angles)
F, G = mott_sums(E_TEST, ZETA_TEST, angles)
ratio_mott = ((abs(G)**2 / cos_half**2 + eta_m_t**2 * abs(F)**2 / sin_half**2)
              * sin_half**4 / eta_t**2)
assert np.max(abs(ratio_direct - ratio_mott)) < 1e-6

# Closed forms of the sums when gamma is replaced by an integer.
F0, G0 = mott_sums(E_TEST, ZETA_TEST, angles, integer_gamma=True)
F0_closed = (special.gamma(1 - 1j * eta_t) / special.gamma(1 + 1j * eta_t)
             * sin_half**(2j * eta_t))
G0_closed = 1j * eta_t * (cos_half / sin_half)**2 * F0_closed
assert np.max(abs(F0 - F0_closed)) < 1e-6
assert np.max(abs(G0 - G0_closed)) < 1e-6

# With integer gamma the Born ratio survives at strong coupling.
ratio_integer = partial_wave_ratio(E_TEST, ZETA_TEST, angles, integer_gamma=True)
err_integer = np.max(abs(ratio_integer - born_ratio(E_TEST, angles)))
assert err_integer < 1e-6
assert np.max(abs(ratio_direct - born_ratio(E_TEST, angles))) > 0.05

# The Legendre sum that carries the linear correction.
constant_coeff = np.full(L_MAX, 2.0)
constant_coeff[0] = 1.0
assert np.max(abs(legendre_sum(constant_coeff, angles)
                  - (1 - sin_half) / sin_half)) < 1e-6

# Imaginary part of G - G0 at small coupling.
small = 0.005
_, G_small = mott_sums(E_TEST, small, angles)
_, G0_small = mott_sums(E_TEST, small, angles, integer_gamma=True)
imag_scaled = (G_small - G0_small).imag / small**2
assert np.max(abs(imag_scaled - np.pi * (1 - sin_half) / (2 * sin_half))) < 0.05

# Linear coefficient at two speeds, and quadratic order of the remainder.
err_linear = 0.0
for energy in (1.1, 3.0):
    odd = (partial_wave_ratio(energy, small, angles)
           - partial_wave_ratio(energy, -small, angles)) / (2 * small)
    err_linear = max(err_linear,
                     np.max(abs(odd - linear_coefficient(energy, angles))))
assert err_linear < 2e-3
remainders = [np.linalg.norm(partial_wave_ratio(E_TEST, z, angles)
                             - mf_ratio(E_TEST, z, angles)) for z in (0.01, 0.02)]
remainder_quotient = remainders[1] / remainders[0]
assert 3.5 < remainder_quotient < 4.5

# Worked example.
Z, kinetic = 10, 2.0
alpha = constants.fine_structure
E = 1 + kinetic
zeta = Z * alpha
p, eta, eta_m = kinematics(E, zeta)
print("Units: hbar = c = electron mass = 1 unless stated")
print(f"Z = {Z}, kinetic energy = {kinetic:.1f} mc^2, E = {E:.1f} mc^2")
print(f"alpha = {alpha:.8f}, zeta = {zeta:.6f} (dimensionless)")
print(f"p = {p:.6f} mc, beta = {p / E:.6f}")
print(f"eta = {eta:.6f}, eta' = {eta_m:.6f} (dimensionless)")
for kap in (-1, 1, -2, 2):
    delta = 0.5 * np.angle(s_matrix(kap, E, zeta))
    print(f"kappa = {kap:2d}: gamma = {np.sqrt(kap**2 - zeta**2):.6f}, "
          f"delta = {delta:.6f} rad (mod pi)")
print(f"kappa=-1: norm constant A = {norm_constant(-1, E, zeta):.6f} (natural units)")
g_one, f_one = radial_formula(-1, E, zeta, 1.0)
print(f"kappa=-1, r=1 hbar/(mc): g = {g_one:.6f}, f = {f_one:.6f} (natural units)")
full = partial_wave_ratio(E, zeta, angles)
print("Ratio R: angle/deg, partial waves, Born, McKinley-Feshbach")
for d, a, value in zip(degrees, angles, full):
    print(f"{d:4d}  {value:.6f}  {born_ratio(E, a):.6f}  {mf_ratio(E, zeta, a):.6f}")
right = np.array([np.pi / 2])
s90 = np.sin(np.pi / 4)
rutherford = (eta / (2 * p * s90**2))**2
compton = constants.hbar / (constants.m_e * constants.c)
to_barn = compton**2 / 1e-28
print(f"90 deg: reference cross section = {rutherford:.6e} (hbar/mc)^2/sr")
for name, value in (("partial waves", full[2]),
                    ("McKinley-Feshbach", mf_ratio(E, zeta, np.pi / 2))):
    cross = rutherford * value
    print(f"90 deg, {name}: {cross:.6e} (hbar/mc)^2/sr = {cross * to_barn:.5f} barn/sr")
positron = partial_wave_ratio(E, -zeta, right)[0]
print(f"Positron R at 90 deg: partial waves {positron:.6f}, "
      f"McKinley-Feshbach {mf_ratio(E, -zeta, np.pi / 2):.6f}")
print("90 deg scan: Z, R partial waves, R McKinley-Feshbach, difference/zeta^2")
for charge in (1, 5, 10, 20, 40, 80):
    z = charge * alpha
    r_full = partial_wave_ratio(E, z, right)[0]
    r_mf = mf_ratio(E, z, np.pi / 2)
    print(f"{charge:3d}  {r_full:.6f}  {r_mf:.6f}  {(r_full - r_mf) / z**2:.4f}")
print(f"Tests at E = {E_TEST:.1f} mc^2, zeta = {ZETA_TEST:.1f}:")
print(f"largest error of radial functions at r=2: {err_function:.1e} (natural units)")
print(f"largest error of exp(2 i delta): {err_phase:.1e}")
print(f"largest relative error of asymptotic amplitude: {err_amplitude:.1e}")
print(f"wave-packet norm / energy-weight norm: {norm_quotient:.6f}")
print(f"integer-gamma R minus Born R, largest: {err_integer:.1e}")
print(f"linear coefficient in zeta, largest error: {err_linear:.1e}")
print(f"remainder(zeta=0.02)/remainder(zeta=0.01): {remainder_quotient:.4f}")
print("verified")
```

Output:

```
Units: hbar = c = electron mass = 1 unless stated
Z = 10, kinetic energy = 2.0 mc^2, E = 3.0 mc^2
alpha = 0.00729735, zeta = 0.072974 (dimensionless)
p = 2.828427 mc, beta = 0.942809
eta = 0.077400, eta' = 0.025800 (dimensionless)
kappa = -1: gamma = 0.997334, delta = 0.023189 rad (mod pi)
kappa =  1: gamma = 0.997334, delta = -0.002605 rad (mod pi)
kappa = -2: gamma = 1.998668, delta = -0.043500 rad (mod pi)
kappa =  2: gamma = 1.998668, delta = -0.056399 rad (mod pi)
kappa=-1: norm constant A = 0.534279 (natural units)
kappa=-1, r=1 hbar/(mc): g = 0.102326, f = -0.495682 (natural units)
Ratio R: angle/deg, partial waves, Born, McKinley-Feshbach
  30  0.985871  0.940456  0.981919
  60  0.839085  0.777778  0.831813
  90  0.607599  0.555556  0.600320
 120  0.363321  0.333333  0.358411
 150  0.179992  0.170655  0.177769
90 deg: reference cross section = 7.488472e-04 (hbar/mc)^2/sr
90 deg, partial waves: 4.549991e-04 (hbar/mc)^2/sr = 0.67849 barn/sr
90 deg, McKinley-Feshbach: 4.495479e-04 (hbar/mc)^2/sr = 0.67036 barn/sr
Positron R at 90 deg: partial waves 0.516875, McKinley-Feshbach 0.510791
90 deg scan: Z, R partial waves, R McKinley-Feshbach, difference/zeta^2
  1  0.560099  0.560032  1.2582
  5  0.579675  0.577938  1.3049
 10  0.607599  0.600320  1.3670
 20  0.677145  0.645084  1.5052
 40  0.892093  0.734613  1.8483
 80  1.892368  0.913671  2.8717
Tests at E = 3.0 mc^2, zeta = 0.5:
largest error of radial functions at r=2: 9.9e-06 (natural units)
largest error of exp(2 i delta): 1.3e-05
largest relative error of asymptotic amplitude: 1.7e-05
wave-packet norm / energy-weight norm: 1.000032
integer-gamma R minus Born R, largest: 1.1e-09
linear coefficient in zeta, largest error: 9.9e-05
remainder(zeta=0.02)/remainder(zeta=0.01): 4.0404
verified
```
